# Haydock continued fraction for excitonic absorption: depth, broadening and grid convergence: a program that tests the result

```python
"""Excitonic absorption from the Haydock continued fraction.

Result under test: for the electron-hole Hamiltonian H on a square lattice,
  S(E) = -(1/pi) Im G(E + i eta),   G(z) = <0|(z - H)^-1|0>,
is given by a continued fraction of recursion coefficients a_n, b_n, and
N levels leave an error below
  4 |u|^(2N) / (h |sqrt(zeta^2-1)| (1-|u|)),  u = zeta - sqrt(zeta^2-1),
where zeta is z measured from the middle of an interval that contains the
spectrum, in units of its half-width h.
Symbols: GAP band gap, HOP sum of electron and hole hopping, V0 on-site
attraction, eta Lorentzian half-width, |0> electron and hole in one cell.
Energies are in eV, S and G in 1/eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

GAP, HOP, V0 = 1.5, 0.25, 0.8
CELL_NM, PERMITTIVITY = 0.5, 10.0
MIDDLE = GAP + 4 * HOP - V0 / 2
HALF = 4 * HOP + V0 / 2


def coulomb(side):
    """Attraction on a torus, nearest image, in eV."""
    x = np.fft.fftfreq(side) * side
    r = np.hypot(x[:, None], x[None, :])
    r[0, 0] = 1.0
    scale = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY
                       * CELL_NM * 1e-9)
    v = scale / r
    v[0, 0] = V0
    return v


def contact(side):
    v = np.zeros((side, side))
    v[0, 0] = V0
    return v


def haydock(attraction, depth, reorthogonalise=False):
    """Return a_0.., b_1.. and the overlaps <0|n> that should vanish."""
    onsite = GAP + 4 * HOP - attraction
    v = np.zeros_like(attraction)
    v[0, 0] = 1.0
    old, b = np.zeros_like(v), 0.0
    a_list, b_list, overlaps, basis = [], [], [], []
    for _ in range(depth):
        near = np.roll(v, 1, 0) + np.roll(v, -1, 0)
        near += np.roll(v, 1, 1)
        near += np.roll(v, -1, 1)
        w = onsite * v - HOP * near - b * old
        a = np.vdot(v, w)
        w -= a * v
        if reorthogonalise:
            basis.append(v.ravel().copy())
            q = np.array(basis)
            for _ in range(2):
                w -= (q.T @ (q @ w.ravel())).reshape(w.shape)
        b = np.linalg.norm(w)
        old, v = v, w / b
        a_list.append(a)
        b_list.append(b)
        overlaps.append(abs(v[0, 0]))
    return np.array(a_list), np.array(b_list), np.array(overlaps)


def fraction(z, a, b, levels, terminate=False):
    """Continued fraction with the given number of levels."""
    tail = np.zeros_like(z)
    if terminate:
        w, edge = z - GAP - 4 * HOP, 4 * HOP
        tail = (w - np.sqrt(w - edge) * np.sqrt(w + edge)) / 2
    for n in range(levels - 1, 0, -1):
        tail = b[n - 1] ** 2 / (z - a[n] - tail)
    return 1 / (z - a[0] - tail)


def spectrum(g):
    return -g.imag / np.pi


def error_bound(z, order):
    """Bound on |G - G'| when moments 0 .. order-1 agree."""
    zeta = (z - MIDDLE) / HALF
    root = np.sqrt(zeta - 1) * np.sqrt(zeta + 1)
    q = abs(zeta - root)
    return 4 * q ** order / (HALF * abs(root) * (1 - q))


def free_green(z):
    """Infinite lattice without attraction, closed form."""
    out = []
    for value in z:
        w = mp.mpc(value - GAP - 4 * HOP)
        out.append(complex(2 / (mp.pi * w) * mp.ellipk((4 * HOP / w) ** 2)))
    return np.array(out)


def level_copies(a, b, levels, energy):
    """Number and total weight of chain levels within 1e-6 eV of energy."""
    off = b[:levels - 1]
    chain = np.diag(a[:levels]) + np.diag(off, 1) + np.diag(off, -1)
    e, c = np.linalg.eigh(chain)
    near = abs(e - energy) < 1e-6
    return int(near.sum()), float((c[0, near] ** 2).sum())


print(f"gap {GAP} eV, hopping {HOP} eV, on-site attraction {V0} eV")
print(f"cell {CELL_NM} nm, relative permittivity {PERMITTIVITY}")
print(f"neighbour attraction {coulomb(8)[0, 1]:.4f} eV")
print(f"spectral interval: middle {MIDDLE:.3f} eV, half-width {HALF:.3f} eV")
energies = np.linspace(1.0, 3.7, 541)

# Reference: dense pair Hamiltonian in k space on a small grid
SIDE = 36
k = np.arange(SIDE)
kx, ky = np.repeat(k, SIDE), np.tile(k, SIDE)
w_k = np.fft.fft2(coulomb(SIDE)).real / SIDE ** 2
h_k = -w_k[(kx[:, None] - kx) % SIDE, (ky[:, None] - ky) % SIDE]
band = GAP + 2 * HOP * (2 - np.cos(2 * np.pi * kx / SIDE)
                        - np.cos(2 * np.pi * ky / SIDE))
h_k[np.diag_indices(SIDE ** 2)] += band
levels_k, states_k = np.linalg.eigh(h_k)
weights_k = (states_k.sum(axis=0) / SIDE) ** 2
e_x, f_x = levels_k[0], weights_k[0]
assert MIDDLE - HALF <= e_x and levels_k[-1] <= MIDDLE + HALF + 1e-10
print(f"exciton energy {e_x:.5f} eV, binding {1000 * (GAP - e_x):.2f} meV")
print(f"exciton weight {f_x:.5f}")

a_t, b_t, _ = haydock(coulomb(SIDE), 150)
a_r, b_r, _ = haydock(coulomb(SIDE), 150, reorthogonalise=True)
z50 = energies + 0.05j
g_dense = (weights_k / (z50[:, None] - levels_k)).sum(axis=1)
print(f"{SIDE}x{SIDE} k-grid, eta 50 meV, error of G in 1/eV:")
for n in (10, 20, 40, 80):
    err = abs(fraction(z50, a_t, b_t, n) - g_dense)
    limit = error_bound(z50, 2 * n)
    assert np.all(err <= limit + 1e-10)
    print(f"  N={n}: largest error {err.max():.2e}, bound {limit.max():.2e}")
for a, b in ((a_t, b_t), (a_r, b_r)):
    # remaining truncation error is of order exp(-15) times the peak height
    assert abs(fraction(z50, a, b, 150) - g_dense).max() < 1e-4

# Moments: agreement through order 2N-1, known defect at order 2N
N_M = 6
chain = (np.diag(a_t[:N_M] - MIDDLE) + np.diag(b_t[:N_M - 1], 1)
         + np.diag(b_t[:N_M - 1], -1)) / HALF
scaled = (levels_k - MIDDLE) / HALF
defects = [(weights_k * scaled ** m).sum()
           - np.linalg.matrix_power(chain, m)[0, 0]
           for m in range(2 * N_M + 1)]
expected = np.prod((b_t[:N_M] / HALF) ** 2)
assert max(abs(d) for d in defects[:-1]) < 1e-11
assert abs(defects[-1] / expected - 1) < 1e-5
print(f"N={N_M}: scaled moment {2 * N_M} defect {defects[-1]:.4e}")

# Rounding copies of the exciton level and their removal
copies, total = level_copies(a_t, b_t, 150, e_x)
copies_r, total_r = level_copies(a_r, b_r, 150, e_x)
assert copies > 1 and copies_r == 1
assert abs(total - f_x) < 1e-6 and abs(total_r - f_x) < 1e-6
print(f"N=150 exciton copies: plain {copies}, reorthogonalised {copies_r}")
print(f"summed weight of plain copies {total:.5f}")

# Infinite lattice with contact attraction: closed form as reference
a_c, b_c, _ = haydock(contact(320), 160)
g0 = free_green(z50)
g_contact = g0 / (1 + V0 * g0)
errs = [abs(fraction(z50, a_c, b_c, n) - g_contact).max() for n in (80, 160)]
rate = np.log(errs[0] / errs[1]) / 80
rate_theory = 2 * np.arcsinh(0.05 / (4 * HOP))
# a slowly varying prefactor and rounding copies shift the finite-N rate
assert errs[1] < 1e-4 and abs(rate / rate_theory - 1) < 0.15
print("contact attraction, infinite lattice, eta 50 meV:")
print(f"  error of G {errs[0]:.2e} (N=80), {errs[1]:.2e} (N=160) 1/eV")
print(f"  decay per level {rate:.4f}, asymptotic formula {rate_theory:.4f}")

grid_errs = []
for side in (40, 80, 160):
    c = np.cos(2 * np.pi * np.arange(side) / side)
    e_k = (GAP + 2 * HOP * (2 - c[:, None] - c[None, :])).ravel()
    g_grid = np.array([np.mean(1 / (z - e_k)) for z in z50])
    g_grid = g_grid / (1 + V0 * g_grid)
    err = abs(g_grid - g_contact)
    assert np.all(err <= error_bound(z50, side) + 1e-10)
    grid_errs.append(err.max())
    print(f"  k-grid {side}x{side}: largest error of G {err.max():.2e} 1/eV")
grid_rate = np.log(grid_errs[1] / grid_errs[2]) / 80
grid_theory = np.arcsinh(0.05 / (2 * HOP))
# the power-law prefactor of the lattice wave shifts the finite-size rate
assert abs(grid_rate / grid_theory - 1) < 0.15
print(f"  decay per grid side {grid_rate:.4f}, formula {grid_theory:.4f}")

# Infinite lattice with Coulomb attraction: the worked spectrum
DEEP = 300
a_i, b_i, overlaps = haydock(coulomb(2 * DEEP), DEEP)
half_side = SIDE // 2
assert np.allclose(a_i[:half_side], a_t[:half_side], atol=1e-8, rtol=0)
assert np.allclose(b_i[:half_side - 1], b_t[:half_side - 1],
                   atol=1e-8, rtol=0)
assert overlaps[:20].max() < 1e-8 and overlaps[:-1].max() > 1e-3
print("Coulomb attraction, infinite lattice:")
print("  a_0..a_3 [eV]:", " ".join(f"{x:.5f}" for x in a_i[:4]))
print("  b_1..b_4 [eV]:", " ".join(f"{x:.5f}" for x in b_i[:4]))
print(f"  largest false overlap <0|n>, n<{DEEP}: {overlaps[:-1].max():.3f}")

TOL = 1e-3
depths = []
print(f"  depth for error of S below {TOL} 1/eV:")
for eta in (0.1, 0.05, 0.025):
    z = energies + 1j * eta
    s_ref = spectrum(fraction(z, a_i, b_i, DEEP))
    s_check = spectrum(fraction(z, a_i, b_i, 240))
    assert abs(s_ref - s_check).max() < 1e-4
    failing = [n for n in range(1, 241) if
               abs(spectrum(fraction(z, a_i, b_i, n)) - s_ref).max() > TOL]
    needed = failing[-1] + 1
    promised = 1
    while error_bound(z, 2 * promised).max() / np.pi > TOL:
        promised += 1
    assert needed <= promised
    depths.append(needed)
    print(f"    eta {1000 * eta:.0f} meV: N={needed}, guaranteed N={promised}")
assert all(1.7 < depths[i + 1] / depths[i] < 2.3 for i in (0, 1))

# z and s_ref now belong to eta = 25 meV
z_x = np.array([e_x + 0.025j])
s_x = spectrum(fraction(z_x, a_i, b_i, DEEP))[0]
print("  eta 25 meV, largest error of S in 1/eV:")
for n in (20, 40, 80, 160):
    cut = abs(spectrum(fraction(z, a_i, b_i, n)) - s_ref).max()
    closed = abs(spectrum(fraction(z, a_i, b_i, n, True)) - s_ref).max()
    if n <= 40:
        assert closed < cut
    print(f"    N={n}: truncated {cut:.2e}, terminated {closed:.2e}")
    if n == 20:
        peak_error = abs(spectrum(fraction(z_x, a_i, b_i, n))[0] - s_x)
        assert peak_error < cut
print(f"  N=20 truncated error at the exciton peak {peak_error:.2e} 1/eV")

# Broadening: peak height times pi*eta tends to the exciton weight
excess = []
for eta in (0.05, 0.025):
    s_peak = spectrum(fraction(np.array([e_x + 1j * eta]), a_i, b_i, DEEP))[0]
    excess.append(np.pi * eta * s_peak - f_x)
    print(f"  eta {1000 * eta:.0f} meV: peak S {s_peak:.4f} 1/eV, "
          f"pi*eta*S - weight {excess[-1]:.5f}")
assert 3.0 < excess[0] / excess[1] < 4.0

print("  spectrum at eta 25 meV, S in 1/eV (with, without attraction):")
for energy in (e_x, GAP, GAP + 0.2, GAP + 0.5, GAP + 4 * HOP, GAP + 1.5):
    point = np.array([energy + 0.025j])
    s_with = spectrum(fraction(point, a_i, b_i, DEEP))[0]
    s_without = spectrum(free_green(point))[0]
    print(f"    E={energy:.4f} eV: {s_with:.4f}, {s_without:.4f}")

print("done: every assertion held")
```

Running it gives:

```
gap 1.5 eV, hopping 0.25 eV, on-site attraction 0.8 eV
cell 0.5 nm, relative permittivity 10.0
neighbour attraction 0.2880 eV
spectral interval: middle 2.100 eV, half-width 1.400 eV
exciton energy 1.25072 eV, binding 249.28 meV
exciton weight 0.40818
36x36 k-grid, eta 50 meV, error of G in 1/eV:
  N=10: largest error 1.49e+00, bound 3.99e+01
  N=20: largest error 3.60e-01, bound 1.95e+01
  N=40: largest error 2.89e-02, bound 4.68e+00
  N=80: largest error 3.10e-04, bound 2.69e-01
N=6: scaled moment 12 defect 5.5249e-06
N=150 exciton copies: plain 4, reorthogonalised 1
summed weight of plain copies 0.40818
contact attraction, infinite lattice, eta 50 meV:
  error of G 4.34e-04 (N=80), 1.44e-07 (N=160) 1/eV
  decay per level 0.1001, asymptotic formula 0.1000
  k-grid 40x40: largest error of G 1.18e-02 1/eV
  k-grid 80x80: largest error of G 1.21e-04 1/eV
  k-grid 160x160: largest error of G 2.60e-08 1/eV
  decay per grid side 0.1056, formula 0.0998
Coulomb attraction, infinite lattice:
  a_0..a_3 [eV]: 1.70000 2.21201 2.30829 2.39291
  b_1..b_4 [eV]: 0.50000 0.55902 0.48792 0.51752
  largest false overlap <0|n>, n<300: 0.368
  depth for error of S below 0.001 1/eV:
    eta 100 meV: N=31, guaranteed N=67
    eta 50 meV: N=64, guaranteed N=143
    eta 25 meV: N=127, guaranteed N=304
  eta 25 meV, largest error of S in 1/eV:
    N=20: truncated 4.83e-01, terminated 1.13e-02
    N=40: truncated 1.18e-01, terminated 7.83e-04
    N=80: truncated 1.22e-02, terminated 4.76e-05
    N=160: truncated 1.70e-04, terminated 3.27e-06
  N=20 truncated error at the exciton peak 3.75e-09 1/eV
  eta 50 meV: peak S 2.6403 1/eV, pi*eta*S - weight 0.00656
  eta 25 meV: peak S 5.2184 1/eV, pi*eta*S - weight 0.00167
  spectrum at eta 25 meV, S in 1/eV (with, without attraction):
    E=1.2507 eV: 5.2184, 0.0115
    E=1.5000 eV: 0.5986, 0.1652
    E=1.7000 eV: 0.6168, 0.3449
    E=2.0000 eV: 0.5242, 0.4340
    E=2.5000 eV: 0.1896, 1.0283
    E=3.0000 eV: 0.0985, 0.4340
done: every assertion held
```
